\section*{Alloy Binodal from the Lower Convex Hull, Not from Free-Energy Minima}

\section{Two minima in the wrong places}

At 800 K, a model free energy of mixing for GaAs$_{1-x}$Sb$_x$ has local minima at $x=0.178$ and $x=0.798$. The phases that coexist in the same model have $x=0.131$ and $x=0.756$. Both minima are too rich in Sb, by 0.047 and 0.042. An alloy with $x=0.15$ lies outside the pair of minima, yet it can lower its free energy by separating.

The free energy per anion site is
\begin{equation}
g(x)=x(1-x)\,[L_0+L_1(1-2x)]+kT\,[x\ln x+(1-x)\ln(1-x)], \label{g}
\end{equation}
where $x$ is the GaSb fraction and energies are counted from pure GaAs and pure GaSb in the same crystal structure. The first term is the subregular excess energy, the second the entropy of random mixing on the anion sites. This is a mean-field model. The example has $L_0=0.16$ eV and $L_1=0.02$ eV, independent of temperature. A positive $L_1$ makes dilute Sb in GaAs cost more ($L_0+L_1$ per atom) than dilute As in GaSb ($L_0-L_1$), which is the sign expected if GaAs is the stiffer host. I take $L_0>0$ throughout.

\section{What the minima leave out}

Moving to a minimum of $g$ changes the composition, but a closed alloy must keep its Sb. Let an alloy of composition $x_0$ split into phases $a<x_0<b$. Conservation of Sb fixes the fraction $f$ of phase $b$: from $(1-f)a+fb=x_0$,
\begin{equation}
f=\frac{x_0-a}{b-a},\qquad F(a,b)=(1-f)\,g(a)+f\,g(b). \label{F}
\end{equation}
Interface energy is neglected. The fraction depends on both compositions:
\begin{align}
\frac{\partial f}{\partial a}&=\frac{-(b-a)+(x_0-a)}{(b-a)^2}=-\frac{1-f}{b-a},\\
\frac{\partial f}{\partial b}&=-\frac{x_0-a}{(b-a)^2}=-\frac{f}{b-a}.
\end{align}
Therefore
\begin{align}
\frac{\partial F}{\partial a}&=(1-f)\left[g'(a)-\frac{g(b)-g(a)}{b-a}\right],\\
\frac{\partial F}{\partial b}&=f\left[g'(b)-\frac{g(b)-g(a)}{b-a}\right].
\end{align}
With both phases present, neither prefactor vanishes, so
\begin{equation}
g'(a)=g'(b)=\frac{g(b)-g(a)}{b-a}\equiv s. \label{tangent}
\end{equation}
One straight line of slope $s$ touches the curve at both compositions, and $x_0$ has dropped out. Physically, $g'$ is the free energy needed to replace one As by one Sb. Equilibrium makes it equal in the two phases; it does not make it zero. The minima give the binodal if $s=0$, and not otherwise.

A change of reference energies shows the same fault. Replace $g$ by $g+c_0+c_1x$. Then $F$ gains
\begin{equation}
c_0+c_1[(1-f)a+fb]=c_0+c_1x_0,
\end{equation}
which is the same for every split, so the coexisting compositions cannot change. The stationary points, however, now obey $g'=-c_1$. Adding $10x$ meV moves the minima of the example to 0.114 and 0.713. They fall on the binodal for the single choice $c_1=-s$, which requires the answer in advance. A sound scheme must give the same result for every $c_0$ and $c_1$.

\section{The hull and its single gap}

The lowest value of $F$ over all splits, including no split, is the lower convex hull of $g$: the highest convex curve that nowhere exceeds $g$. Where the hull follows $g$, the uniform alloy is stable. Where it is a straight edge below $g$, the ends of the edge are the coexisting phases. Adding a linear function tilts curve and hull together and leaves the contact points in place.

To see how many edges there can be, write the excess energy as $L_0(x-x^2)+L_1(x-3x^2+2x^3)$. Then
\begin{align}
g'&=L_0(1-2x)+L_1(1-6x+6x^2)+kT\ln\frac{x}{1-x},\label{dg}\\
g''&=-2L_0+6L_1u+\frac{4kT}{1-u^2},\qquad u=2x-1, \label{d2g}
\end{align}
where $x(1-x)=(1-u^2)/4$ was used. The second derivative of $1/(1-u^2)$ with respect to $u$ is $(2+6u^2)/(1-u^2)^3>0$. Hence $g''$ is a strictly convex function of $u$ and has at most two zeros, the spinodal points. A line that touches $g$ at two points and lies below it must span a region of negative curvature. There is at most one such region, hence at most one edge.

The gap closes when the lowest value of $g''$ reaches zero. Setting the $u$-derivative of (\ref{d2g}) to zero gives
\begin{equation}
6L_1+\frac{8kTu}{(1-u^2)^2}=0\quad\Rightarrow\quad kT=-\frac{3L_1(1-u^2)^2}{4u}.
\end{equation}
Inserting this in $g''=0$ and multiplying by $u$,
\begin{equation}
-2L_0u+6L_1u^2-3L_1(1-u^2)=0,
\end{equation}
or $9L_1u^2-2L_0u-3L_1=0$. A positive temperature requires $u$ and $L_1$ to have opposite signs, which selects
\begin{equation}
u_c=\frac{L_0-\sqrt{L_0^2+27L_1^2}}{9L_1},\qquad
kT_c=\frac{(1-u_c^2)(L_0-3L_1u_c)}{2}. \label{crit}
\end{equation}
The second formula is $g''=0$ solved for $kT$. At fixed $x$, $g''$ rises with $T$, so a gap exists below $T_c$ and none above. For $L_1\to0$ the square root gives $u_c\approx-3L_1/(2L_0)\to0$ and $kT_c\to L_0/2$, the symmetric result. In the example $u_c=(0.16-0.1908)/0.18=-0.171$, so $x_c=0.414$ and $T_c=959$ K.

\section{The scheme on a grid}

Sample $g$ at equally spaced $x_i$ from 0 to 1 with spacing $h$, setting $0\ln0=0$.
\begin{enumerate}
\item Go through the samples from left to right, keeping a list of hull points.
\item Before adding a sample, compare the slope between the last two listed points with the slope from the last point to the new sample. If the slope does not increase, delete the last point and compare again.
\item Add the new sample.
\item At the end, find the edge that skips samples. Its ends estimate $a$ and $b$.
\end{enumerate}
Each sample is added once and deleted at most once, so the work grows linearly with their number. No starting guess is needed.

The error follows from subtracting the true tangent, which does not alter the hull contacts. The remainder $d(x)\ge0$ has double zeros at $a$ and $b$. Let the long edge run from $x_i$ to $x_j$ on a line $\ell(x)$ of slope $m$. As $h\to0$, $x_i\to a$ and $x_j\to b$. Let $p_a$ and $p_b$ be the samples nearest to $a$ and $b$; there $d\le Ch^2$ for some constant $C$. The line lies on or below all samples, so $\ell(p_a)$ and $\ell(p_b)$ are at most $Ch^2$, while $\ell(x_i)=d(x_i)\ge0$ and $\ell(x_j)=d(x_j)\ge0$. If $m>0$,
\begin{equation}
m(p_b-x_i)=\ell(p_b)-\ell(x_i)\le Ch^2,
\end{equation}
and if $m<0$ the same argument with $p_a$ and $x_j$ bounds $|m|$. Thus $m=O(h^2)$.

The end $x_i$ is the sample that minimizes $d(x)-mx$ near $a$. With $d\approx\frac12g''(a)(x-a)^2$, the continuous minimum is at $a+m/g''(a)=a+O(h^2)$, and a parabola selects the nearest sample. The cubic term of $d$ moves the point of indifference between neighbouring samples by a further $O(h^2)$. Hence
\begin{equation}
|x_i-a|\le\frac h2+O(h^2),\qquad |x_j-b|\le\frac h2+O(h^2).
\end{equation}
On 52 grids of 101 to 1988 samples, the largest error at 800 K was $0.497h$.

The estimate requires $h$ to be small against $a$, $1-b$ and $b-a$. A gap narrower than the spacing can be missed. If $a<h$, the edge may start at the sample $x=0$, although the true contact is inside the interval because $g'\to-\infty$ there. Both cases call for a finer grid in the affected region.

With 2001 samples, $h=0.0005$ and the edge runs from 0.1305 to 0.7560. These values then start a numerical solution of (\ref{tangent}), which gives $a=0.13065$ and $b=0.75603$. The good start matters because $a=b$ also satisfies the equations when they are written without the division by $b-a$. Direct minimization of $F$ at $x_0=0.40$ gives the same two compositions. The slope can be checked by hand:
\begin{equation}
s=\frac{-10.680-(-6.871)}{0.7560-0.1307}\ \text{meV}=-6.09\ \text{meV}.
\end{equation}

\section{Why asymmetry always spoils the minima}

For $L_1=0$, $g(x)=g(1-x)$. The contacts are mirror images, $b=1-a$, so $g(a)=g(b)$ and $s=0$. With the pure end members as references, the minima are then correct; at 800 K they are 0.196 and 0.804.

For $L_1\neq0$ and the same references, $s$ is never zero. Take $L_1>0$; the other sign follows by exchanging $x$ and $1-x$. Suppose $s=0$. The tangent is then horizontal and lies below the whole curve, so $a$ and $b$ are both global minima. But
\begin{equation}
g(x)-g(1-x)=2L_1x(1-x)(1-2x)>0\quad\text{for }0<x<\tfrac12,
\end{equation}
so a point in the left half has a mirror point of lower energy and cannot be a global minimum. Both contacts would have to lie at $x\ge\frac12$. There (\ref{dg}) gives $g'(\frac12)=-L_1/2<0$, while (\ref{d2g}) shows that $g''$ increases with $u$ for $u\ge0$. So $g'$ starts negative, may first fall, then rises to $+\infty$, and has one zero. Two contacts are impossible, which contradicts the assumption. Since $g'(a)=g'(b)=s\ne0$, neither coexisting composition is a stationary point.

The sign of $s$ follows from the critical point. At $T_c$, $g''$ is positive except at $x_c$, so $g'$ increases. Since $x_c<\frac12$, $g'(x_c)<g'(\frac12)<0$. Just below $T_c$ the contacts are close to $x_c$ and $s$ is close to $g'(x_c)$, hence negative. As $T$ falls, $s$ changes continuously and cannot pass through zero, so it stays negative.

This explains why both minima in the example are too rich in Sb. At $b$, $g'$ is negative and then rises to $+\infty$, so a minimum lies to the right of $b$. At $a$, $g'$ is also negative and rises up to the lower spinodal point $x_s$. If it becomes positive before $x_s$, there is a minimum between $a$ and $x_s$. If not, the left minimum does not exist.

It disappears at the temperature $T_2$ where $g'(x_s)=0$. Because $g''(x_s)=0$, the motion of $x_s$ does not contribute to the derivative:
\begin{equation}
\frac{d}{dT}g'(x_s)=k\ln\frac{x_s}{1-x_s}<0,
\end{equation}
since $x_s<x_c<\frac12$. As $T\to0$, $g'(x_s)\to L_0+L_1>0$, and near $T_c$ it is negative, so there is one $T_2$. Here it is 819 K. Between 819 K and 959 K the alloy has a miscibility gap but its free energy has one minimum:
\begin{center}
\begin{tabular}{lll}
$T$ (K) & binodal & minima\\
700 & 0.075, 0.844 & 0.085, 0.861\\
800 & 0.131, 0.756 & 0.178, 0.798\\
850 & 0.171, 0.698 & 0.764\\
900 & 0.229, 0.622 & 0.731
\end{tabular}
\end{center}
A search for two minima would report complete mixing at 850 K.

\section{The size of the error}

For weak asymmetry, let $a_0$ and $1-a_0$ be the symmetric contacts. The symmetric part of $g$ is stationary there, so shifts of the contacts change it only at order $L_1^2$. To first order,
\begin{equation}
s\approx L_1\frac{-2a_0(1-a_0)(1-2a_0)}{1-2a_0}=-2L_1a_0(1-a_0). \label{weak}
\end{equation}
For the example this is $-2(0.02)(0.196)(0.804)$ eV $=-6.3$ meV, against the full $-6.09$ meV. Expanding $g'$ about a contact $q$ and setting it to zero at the minimum $x_m$ gives
\begin{equation}
x_m-q\approx-\frac{s}{g''(q)}. \label{shift}
\end{equation}
At $L_1=10^{-4}$ eV and 800 K, (\ref{weak}) and (\ref{shift}) hold within 2 percent. At $L_1=0.02$ eV, (\ref{shift}) gives 0.031 and 0.053, while the displacements are 0.047 and 0.042. On the left, $g''$ falls towards the spinodal, so a larger step is needed than the estimate gives; on the right, $g''$ grows and a smaller one suffices.

For an alloy with $x_0=0.40$, the Sb-rich fraction is
\begin{equation}
f=\frac{0.400-0.1307}{0.7560-0.1307}=0.431,
\end{equation}
whereas the minima give 0.358, which is 17 percent too low relative to the correct fraction. The correct split lowers the free energy by 1.48 meV per site; the split at the minima forgoes 0.15 meV of this. At $x=0.15$ the uniform alloy lies 0.033 meV above the hull, with $g''=0.137$ eV $>0$. It is metastable: small composition waves raise its energy, but separation into the two distant phases lowers it.

\section{The model beside real GaAs--GaSb}

The value of $L_0$ is a round one in the rough range for this alloy. That of $L_1$ is chosen to make the asymmetry easy to see; the real alloy may be much closer to symmetric, and by (\ref{weak}) and (\ref{shift}) the error of the minima would then shrink in proportion to $L_1$. The temperature of 800 K is a possible one for growth. GaSb melts somewhat below 1000 K, close to the top of the calculated gap. The liquid is left out here; including it would require its own free-energy curve. The calculation also assumes that each phase keeps its own lattice constant, which fails in a thin film strained to fit its substrate. A film held to a (001) substrate has in-plane strain $e$ and relaxes along the normal by $e_z$. Its elastic energy density is
\begin{equation}
w=\tfrac12C_{11}(2e^2+e_z^2)+C_{12}(e^2+2ee_z).
\end{equation}
Setting $\partial w/\partial e_z=0$ gives $e_z=-2C_{12}e/C_{11}$ and $w=Me^2$, with $M=C_{11}+C_{12}-2C_{12}^2/C_{11}$. For a GaAs substrate $|e|\approx\eta x$, where $\eta=0.080$ is the mismatch of GaSb. With $C_{11}$ about 120 GPa and $C_{12}$ about 54 GPa for GaAs, $M$ is about 125 GPa. The volume per anion is $v\approx0.045$ nm$^3$, so the added energy is $E_sx^2$ with $E_s=vM\eta^2\approx0.22$ eV. Its curvature, $2E_s=0.44$ eV, far exceeds the most negative curvature of $g$, $-0.057$ eV. The hull then has no gap at all. Linear elasticity with constant stiffness is crude at 8 percent strain, but within this estimate the margin is nearly a factor of eight. Letting the stiffness and volume vary linearly towards those of GaSb ($C_{11}$ about 88 GPa, $C_{12}$ about 40 GPa) lowers the strain curvature near $x=0.4$ to about 0.33 eV, a margin near six, and still leaves no gap. With constant $M$, $v$ and $\eta$, another substrate composition $x_{\rm sub}$ gives $E_s(x-x_{\rm sub})^2$, which differs from $E_sx^2$ by a linear function and so changes nothing. The binodal found here therefore does not apply to a film pinned to its substrate. Nor does it apply to phases that stay coherent with each other inside a free crystal. In (001) layers their mutual strain costs $E_sf(1-f)(b-a)^2$, about 20 meV per site at $x_0=0.40$, far more than the 1.48 meV gained by separating. The binodal holds for relaxed phases that do not strain each other.

The mean-field entropy also ignores short-range order. To size this within a lattice model, assign an energy $w_p$ to each unlike pair among the $z=12$ neighbours on the anion lattice, and keep the $L_1$ term in its mean-field form. Random mixing gives $(z/2)\,2x(1-x)w_p$, so $L_0=zw_p$. With occupations $x+\delta_i$, the number of unlike pairs on a bond is
\begin{equation}
2x(1-x)+(1-2x)(\delta_i+\delta_j)-2\delta_i\delta_j.
\end{equation}
At fixed composition the linear terms sum to zero. The last term has variance $4x^2(1-x)^2$ per bond, and there are $z/2$ bonds per site. The second-order free energy, minus the energy variance over $2kT$, is
\begin{equation}
\Delta g=-\frac{2zw_p^2x^2(1-x)^2}{2kT}=-\frac{L_0^2x^2(1-x)^2}{zkT}.
\end{equation}
In 3000 random arrangements of 1728 sites at $x=0.3$, the sampled variance was 1.06 times the formula, which supports its prefactor to about ten percent. The excess is sampling scatter: exact counting at fixed composition gives 0.99 for this cell. With $\Delta g$ included, the 800 K binodal narrows to 0.158 and 0.669. This is a size estimate, not a converged result: in the pair model the higher orders are not small, and together they narrow the gap further. For $L_1=0$ the model is the fcc Ising model with coupling $w_p/2$, whose critical point $kT_c\approx9.8\,w_p/2$ lies near 758 K instead of the mean-field 928 K, so the symmetric gap is already closed at 800 K. The estimate also belongs to the pair model only. In GaAs$_{1-x}$Sb$_x$ most of $L_0$ is bond strain, which is not a nearest-neighbour penalty; on a common lattice unlike neighbours can even be favoured, so neither the kind of short-range order nor the size of $\Delta g$ carries over to the real alloy. The correction would also count correlations twice if $L_0$ had been fitted to a measured gap with the mean-field model.

The parameters matter as much. At 800 K with $L_1$ fixed, changing $L_0$ by $-10$ or $+10$ percent gives binodals of 0.202, 0.642 or 0.091, 0.826. These shifts are comparable with or larger than the error of the minima. They reflect limited knowledge of the alloy, however, whereas the error of the minima remains even when $g$ is known perfectly. Growth kinetics, which can preserve a uniform alloy inside the gap, are outside this equilibrium calculation. Further values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
L0 = 0.160 eV, L1 = 0.020 eV per anion site
T = 800 K, kT = 0.06894 eV
critical composition = 0.4145, critical temperature = 959.0 K
left minimum disappears at T2 = 818.7 K
grid: 2001 samples, spacing = 0.00050
hull edge ends = 0.1305, 0.7560
polished binodal a, b = 0.130653, 0.756031
direct minimization a, b = 0.130653, 0.756031
largest hull error / spacing over all grids = 0.4974
common-tangent slope s = -6.0912 meV
g(a), g(b) = -6.8711, -10.6804 meV
local minima = 0.177880, 0.797960
g at minima = -6.9921, -10.8175 meV
local maximum = 0.3094
minimum - binodal = 0.0472, 0.0419
estimate -s/g'' = 0.0307, 0.0529
symmetric alloy (L1=0): a, b = 0.1962, 0.8038
minima after adding 10 meV * x: 0.1139, 0.7127
alloy x0 = 0.40: Sb-rich fraction, binodal = 0.4307
alloy x0 = 0.40: Sb-rich fraction, minima = 0.3582
energy gain of correct split at x0 = 1.4752 meV
energy penalty of split at minima = 0.1494 meV
alloy x = 0.15: energy above hull = 0.03297 meV
alloy x = 0.15: curvature g'' = 0.1367 eV
T = 700 K: binodal 0.0747, 0.8442; minima 0.0846, 0.8605
T = 800 K: binodal 0.1307, 0.7560; minima 0.1779, 0.7980
T = 850 K: binodal 0.1715, 0.6978; minima 0.7645
T = 900 K: binodal 0.2290, 0.6222; minima 0.7309
rough C11, C12 = 119, 54 GPa; modulus = 124.0 GPa
rough lattice constants = 0.565, 0.610 nm
mismatch = 0.0796, volume per anion = 0.0451 nm^3
strain coefficient Es = 0.2214 eV; 2 Es = 0.4427 eV
most negative curvature of g = -0.0568 eV
hull with coherency strain: no gap
fcc bond variance, sampled / formula = 1.062
T = 700 K, with second-order pair correlation: 0.0840, 0.8005
T = 800 K, with second-order pair correlation: 0.1580, 0.6695
T = 800 K, L0 times 0.9: binodal 0.2020, 0.6416
T = 800 K, L0 times 1.1: binodal 0.0912, 0.8264
\end{verbatim}
